# Galvanic decay length beneath a thin electrolyte film, derived two ways: a numerical check

```python
"""Galvanic decay length under a thin electrolyte film.

Result under test: L = sqrt(kappa*d*R), valid for d << L and small
overpotential.
kappa: electrolyte conductivity, S/m; d: film thickness, m;
R: area-specific polarisation resistance, ohm m^2;
eta: metal-minus-solution potential measured from the rest value, V.
Positive current flows from metal to solution. The metal is at zero volts;
the resting solution potential is dE over the anode and zero over the cathode.
The anode occupies x < 0, the cathode x > 0. SI units are used internally.
"""
import numpy as np
from numpy.polynomial import legendre
from scipy import constants, sparse
from scipy.linalg import eigh
from scipy.optimize import brentq
from scipy.sparse.linalg import spsolve


def close(value, reference, tolerance):
    assert abs(value / reference - 1) < tolerance, (value, reference)


def second_difference(n):
    """Positive difference matrix with insulating ends."""
    diagonal = np.full(n, 2.0)
    diagonal[[0, -1]] = 1.0
    return sparse.diags([-np.ones(n-1), diagonal, -np.ones(n-1)],
                        [-1, 0, 1], format="csc")


def transverse_modes(epsilon, n=14):
    """Values of q*d from the weak form across the film."""
    nodes, weights = legendre.leggauss(30)
    values = legendre.legvander(nodes, n-1)
    slopes = np.column_stack([
        2*legendre.legval(nodes, legendre.legder(np.eye(n)[k]))
        for k in range(n)])
    mass = values.T @ (0.5*weights[:, None]*values)
    stiffness = slopes.T @ (0.5*weights[:, None]*slopes)
    bottom = (-1.0)**np.arange(n)
    eigenvalues = eigh(stiffness + epsilon*np.outer(bottom, bottom),
                       mass, eigvals_only=True)
    return np.sqrt(eigenvalues[:2])


def solve_film(kappa, d, Ra, Rc, dE, Wa, Wc, dx, nz=8):
    """Two-dimensional finite-volume solution of charge conservation."""
    na, nc = round(Wa/dx), round(Wc/dx)
    nx, dz = na + nc, d/nz
    x = (np.arange(nx) + 0.5)*dx - na*dx
    resistance = np.where(x < 0, Ra, Rc)
    rest = np.where(x < 0, dE, 0.0)
    wall = dx/(resistance + dz/(2*kappa))
    bottom = np.zeros((nx, nz))
    bottom[:, 0] = wall
    matrix = (kappa*dz/dx*sparse.kron(second_difference(nx), sparse.eye(nz))
              + kappa*dx/dz*sparse.kron(sparse.eye(nx), second_difference(nz))
              + sparse.diags(bottom.ravel()))
    source = np.zeros((nx, nz))
    source[:, 0] = wall*rest
    phi = spsolve(matrix.tocsc(), source.ravel()).reshape(nx, nz)
    current = wall*(rest - phi[:, 0])/dx
    return x, phi, current


def measured_length(x, potential, start, stop):
    j, k = np.searchsorted(x, [start, stop])
    return (x[k]-x[j])/np.log(potential[j]/potential[k])


# Round model inputs: a salt film over two joined metals, each much wider
# than its decay length (a narrow weld bead is not).
kappa, d, dE = 5.0, 100e-6, 0.020
Ra, Rc = 0.05, 0.20
La, Lc = np.sqrt(kappa*d*Ra), np.sqrt(kappa*d*Rc)
I_linear = kappa*d*dE/(La + Lc)
eta_a, eta_c = dE*La/(La+Lc), -dE*Lc/(La+Lc)

# Transverse eigenvalues, thin-film correction and thick-film limit.
for epsilon in (0.01, 0.1, 1.0, 100.0):
    mode = transverse_modes(epsilon)[0]
    root = brentq(lambda y: y*np.sin(y)-epsilon*np.cos(y), 1e-9, np.pi/2)
    close(mode, root, 1e-8)
    if epsilon <= 1:
        ratio = np.sqrt(epsilon)/mode
        assert abs(ratio - 1 - epsilon/6) < 0.01*epsilon**2
    else:
        close(1/mode, 2/np.pi, 0.02)
epsilon_a, epsilon_c = (d/La)**2, (d/Lc)**2
modes_a, modes_c = transverse_modes(epsilon_a), transverse_modes(epsilon_c)
close(modes_c[1], np.pi, 1e-3)
thickness_error = np.sqrt(epsilon_a)/modes_a[0] - 1

# Full film solution: decay, current, current share and transverse drop.
dx, nz = 0.1e-3, 8
x, phi, current = solve_film(kappa, d, Ra, Rc, dE, 10*La, 10*Lc, dx, nz)
mean_phi = phi.mean(axis=1)
length_c = measured_length(x, mean_phi, Lc, 3*Lc)
length_a = measured_length(-x[::-1], (dE-mean_phi)[::-1], La, 3*La)
I_2d = current[x < 0].sum()*dx
close(length_c, Lc, 2e-4)
close(length_a, La, 2e-4)
close(I_2d, I_linear, 1e-3)
phi_junction = np.interp(0.0, x, mean_phi)
close(phi_junction, -eta_c, 2e-3)
share = current[(x > 0) & (x < Lc)].sum()/current[x > 0].sum()
close(share, 1-np.exp(-1), 1e-3)
j = np.searchsorted(x, -La)
local_current = eta_a*np.exp(x[j]/La)/Ra
close(phi[j, 0]-phi[j, -1], local_current*(d-d/nz)/(2*kappa), 2e-3)
transverse_drop = eta_a/Ra*d/(2*kappa)

# Each factor is quadrupled separately; the measured length must double.
for fk, fd, fr in ((4, 1, 1), (1, 4, 1), (1, 1, 4)):
    xs, ps, _ = solve_film(kappa*fk, d*fd, Ra, Rc*fr, dE,
                           0.10, 0.20, 0.2e-3, 6)
    scaled = measured_length(xs, ps.mean(axis=1), 0.010, 0.030)
    close(scaled/length_c, 2.0, 5e-4)

# Short strips with insulated outer ends.
xs, _, short_current = solve_film(kappa, d, Ra, Rc, dE, La, Lc, dx)
I_short_2d = short_current[xs < 0].sum()*dx
I_short = kappa*d*dE/(La/np.tanh(1) + Lc/np.tanh(1))
close(I_short_2d, I_short, 1e-3)

# Two Tafel branches: rough slopes of 60 and 120 mV per decade.
slope_a, slope_c = 0.060, 0.120
beta_a, beta_c = slope_a/np.log(10), slope_c/np.log(10)
inverse_beta = 1/beta_a + 1/beta_c
icorr_a, icorr_c = 1/(Ra*inverse_beta), 1/(Rc*inverse_beta)


def tafel(eta, icorr):
    return icorr*(np.exp(eta/beta_a)-np.exp(-eta/beta_c))


step = 1e-6
for icorr, resistance in ((icorr_a, Ra), (icorr_c, Rc)):
    slope = (tafel(step, icorr)-tafel(-step, icorr))/(2*step)
    close(1/slope, resistance, 1e-7)


def first_integral_current(eta, icorr):
    area = icorr*(beta_a*np.expm1(eta/beta_a)
                  + beta_c*np.expm1(-eta/beta_c))
    return np.sqrt(2*kappa*d*max(area, 0.0))


phi0 = brentq(lambda p: first_integral_current(dE-p, icorr_a)
              - first_integral_current(-p, icorr_c), 1e-6, dE-1e-6)
I_nonlinear = first_integral_current(dE-phi0, icorr_a)

# Independent nonlinear solution along the film by Newton iteration.
rest = np.where(x < 0, dE, 0.0)
icorr_x = np.where(x < 0, icorr_a, icorr_c)
laplacian = -kappa*d/dx**2*second_difference(len(x))
potential = mean_phi.copy()
for _ in range(20):
    eta = rest-potential
    residual = laplacian @ potential + tafel(eta, icorr_x)
    derivative = icorr_x*(np.exp(eta/beta_a)/beta_a
                          + np.exp(-eta/beta_c)/beta_c)
    change = spsolve((laplacian-sparse.diags(derivative)).tocsc(), -residual)
    potential += change
    if np.max(np.abs(change)) < 1e-12:
        break
assert np.max(np.abs(change)) < 1e-10
I_newton = tafel(rest-potential, icorr_x)[x < 0].sum()*dx
close(I_newton, I_nonlinear, 1e-3)
tail_length = measured_length(x, potential, 4*Lc, 6*Lc)
close(tail_length, Lc, 5e-3)

# Oxygen supply through the film, using rough diffusion and solubility data.
faraday = constants.physical_constants["Faraday constant"][0]
D_oxygen, c_oxygen = 2e-9, 0.25
i_limit = 4*faraday*D_oxygen*c_oxygen/d


def oxygen_limited(eta, icorr):
    kinetic = icorr/(1-icorr/i_limit)*np.exp(-eta/beta_c)
    return icorr*np.exp(eta/beta_a)-1/(1/kinetic+1/i_limit)


oxygen_slope = (oxygen_limited(step, icorr_a)
                - oxygen_limited(-step, icorr_a))/(2*step)
slope_formula = icorr_a*(1/beta_a+(1-icorr_a/i_limit)/beta_c)
close(oxygen_slope, slope_formula, 1e-7)
R_oxygen = 1/oxygen_slope
L_oxygen = np.sqrt(kappa*d*R_oxygen)

# Rough temperature response, film thinning and settling times.
T, warming, activation, kappa_coefficient = 298.15, 10.0, 40e3, 0.02
R_factor = np.exp(activation/constants.R*(1/(T+warming)-1/T))
kappa_factor = 1+kappa_coefficient*warming
L_warm = Lc*np.sqrt(kappa_factor*R_factor)
L_half_film = np.sqrt(kappa*(d/2)*Rc)
capacitance = 0.20
charging_time = Rc*capacitance
diffusion_time = d**2/D_oxygen

print(f"Conductivity: {kappa:.1f} S/m")
print(f"Film thickness: {d*1e6:.0f} um")
print(f"Anode polarisation resistance: {Ra*1e4:.0f} ohm cm2")
print(f"Cathode polarisation resistance: {Rc*1e4:.0f} ohm cm2")
print(f"Rest-potential difference: {dE*1e3:.1f} mV")
print(f"Sheet conductance kappa*d: {kappa*d*1e3:.3f} mS")
print(f"Anode decay length, formula: {La*1e3:.3f} mm")
print(f"Anode decay length, 2D solution: {length_a*1e3:.3f} mm")
print(f"Cathode decay length, formula: {Lc*1e3:.3f} mm")
print(f"Cathode decay length, 2D solution: {length_c*1e3:.3f} mm")
print(f"Cathode decay length, formula: {Lc*100:.3f} cm")
print(f"Galvanic current, formula: {I_linear*1e3:.4f} mA/m")
print(f"Galvanic current, 2D solution: {I_2d*1e3:.4f} mA/m")
print(f"Anode overpotential at junction: {eta_a*1e3:.3f} mV")
print(f"Cathode overpotential at junction: {eta_c*1e3:.3f} mV")
print(f"Peak anode net current: {eta_a/Ra*100:.2f} uA/cm2")
print(f"Peak cathode net current: {eta_c/Rc*100:.2f} uA/cm2")
print(f"Cathode current within one length, 2D: {share*100:.2f} %")
print(f"Short-strip widths, anode and cathode: {La*1e3:.1f}, {Lc*1e3:.1f} mm")
print(f"Short-strip current, formula: {I_short*1e3:.4f} mA/m")
print(f"Short-strip current, 2D solution: {I_short_2d*1e3:.4f} mA/m")
print(f"Anode thickness parameter (d/L)^2: {epsilon_a:.2e} (no unit)")
print(f"Cathode thickness parameter (d/L)^2: {epsilon_c:.2e} (no unit)")
print(f"Finite-thickness change of anode length: {thickness_error*100:.4f} %")
print(f"Near-field decay length: {d/modes_c[1]*1e6:.1f} um")
print(f"Largest sheet-model transverse drop: {transverse_drop*1e6:.2f} uV")
print(f"Rough anodic Tafel slope: {slope_a*1e3:.0f} mV/decade")
print(f"Rough cathodic Tafel slope: {slope_c*1e3:.0f} mV/decade")
print(f"Anode-side corrosion current: {icorr_a*100:.2f} uA/cm2")
print(f"Cathode-side corrosion current: {icorr_c*100:.2f} uA/cm2")
print(f"Nonlinear current, first integral: {I_nonlinear*1e3:.4f} mA/m")
print(f"Nonlinear current, Newton: {I_newton*1e3:.4f} mA/m")
print(f"Nonlinear change of current: {(I_nonlinear/I_linear-1)*100:.2f} %")
print(f"Nonlinear far-tail length: {tail_length*1e3:.3f} mm")
print(f"Rough oxygen diffusivity: {D_oxygen:.1e} m2/s")
print(f"Rough oxygen concentration: {c_oxygen:.2f} mol/m3")
print(f"Oxygen limiting current: {i_limit*100:.1f} uA/cm2")
print(f"Largest rest oxygen demand/limit: {icorr_a/i_limit*100:.1f} %")
print(f"Oxygen change of anode R: {(R_oxygen/Ra-1)*100:.2f} %")
print(f"Oxygen change of anode length: {(L_oxygen/La-1)*100:.2f} %")
print(f"Reference temperature: {T:.2f} K")
print(f"Temperature rise: {warming:.1f} K")
print(f"Rough activation energy: {activation/1e3:.0f} kJ/mol")
print(f"Rough conductivity coefficient: {kappa_coefficient*100:.1f} %/K")
print(f"Warm/cold conductivity ratio: {kappa_factor:.3f} (no unit)")
print(f"Warm/cold resistance ratio: {R_factor:.3f} (no unit)")
print(f"Warm cathode decay length: {L_warm*1e3:.3f} mm")
print(f"Warming change of cathode length: {(L_warm/Lc-1)*100:.1f} %")
print(f"Half-thickness length, same kappa: {L_half_film*1e3:.3f} mm")
print(f"Half-thickness change: {(L_half_film/Lc-1)*100:.1f} %")
print(f"Rough interface capacitance: {capacitance*100:.0f} uF/cm2")
print(f"Cathode charging time R*C: {charging_time*1e3:.1f} ms")
print(f"Film diffusion time d^2/D: {diffusion_time:.1f} s")
print("ALL CHECKS PASSED")
```

Printed output:

```
Conductivity: 5.0 S/m
Film thickness: 100 um
Anode polarisation resistance: 500 ohm cm2
Cathode polarisation resistance: 2000 ohm cm2
Rest-potential difference: 20.0 mV
Sheet conductance kappa*d: 0.500 mS
Anode decay length, formula: 5.000 mm
Anode decay length, 2D solution: 5.000 mm
Cathode decay length, formula: 10.000 mm
Cathode decay length, 2D solution: 10.000 mm
Cathode decay length, formula: 1.000 cm
Galvanic current, formula: 0.6667 mA/m
Galvanic current, 2D solution: 0.6666 mA/m
Anode overpotential at junction: 6.667 mV
Cathode overpotential at junction: -13.333 mV
Peak anode net current: 13.33 uA/cm2
Peak cathode net current: -6.67 uA/cm2
Cathode current within one length, 2D: 63.21 %
Short-strip widths, anode and cathode: 5.0, 10.0 mm
Short-strip current, formula: 0.5077 mA/m
Short-strip current, 2D solution: 0.5077 mA/m
Anode thickness parameter (d/L)^2: 4.00e-04 (no unit)
Cathode thickness parameter (d/L)^2: 1.00e-04 (no unit)
Finite-thickness change of anode length: 0.0067 %
Near-field decay length: 31.8 um
Largest sheet-model transverse drop: 1.33 uV
Rough anodic Tafel slope: 60 mV/decade
Rough cathodic Tafel slope: 120 mV/decade
Anode-side corrosion current: 34.74 uA/cm2
Cathode-side corrosion current: 8.69 uA/cm2
Nonlinear current, first integral: 0.6550 mA/m
Nonlinear current, Newton: 0.6549 mA/m
Nonlinear change of current: -1.76 %
Nonlinear far-tail length: 10.005 mm
Rough oxygen diffusivity: 2.0e-09 m2/s
Rough oxygen concentration: 0.25 mol/m3
Oxygen limiting current: 193.0 uA/cm2
Largest rest oxygen demand/limit: 18.0 %
Oxygen change of anode R: 6.38 %
Oxygen change of anode length: 3.14 %
Reference temperature: 298.15 K
Temperature rise: 10.0 K
Rough activation energy: 40 kJ/mol
Rough conductivity coefficient: 2.0 %/K
Warm/cold conductivity ratio: 1.200 (no unit)
Warm/cold resistance ratio: 0.592 (no unit)
Warm cathode decay length: 8.431 mm
Warming change of cathode length: -15.7 %
Half-thickness length, same kappa: 7.071 mm
Half-thickness change: -29.3 %
Rough interface capacitance: 20 uF/cm2
Cathode charging time R*C: 40.0 ms
Film diffusion time d^2/D: 5.0 s
ALL CHECKS PASSED
```
